Ripple of a 1/f spectrum built from one Lorentzian per decade

**Problem**

A noise signal is the sum of independent two-state fluctuators, all with the same variance σ². Their corner frequencies form a ladder with one corner per decade. Each fluctuator has a Lorentzian spectrum, and the sum resembles 1/f noise, for which the product f S(f) would be constant.

(a) For a ladder without ends, how far does f S depart from its mean over log frequency, and at which frequencies is it largest and smallest?

(b) How far inside a finite ladder must one stay for the answer to hold?

(c) Would the ripple be visible in the noise of a small transistor with about one active oxide trap per decade?

Spectral densities are one-sided: the integral of S over f from 0 to ∞ is the variance.

**A tempting solution**

A Lorentzian with corner f_k and variance σ² is

S_k(f) = (2σ²/π) f_k/(f_k² + f²).

Multiplied by f, it gives

f S_k = (2σ²/π) x/(1 + x²), x = f/f_k.

This has its maximum, σ²/π, at x = 1 and falls off on both sides. It therefore seems enough to keep the nearest corners. At a corner the nearest fluctuator gives, in units of σ²/π,

2·1/(1 + 1) = 1.

Midway between two corners on the log scale, x is √10 for one neighbour and 1/√10 for the other. Both give the same value, and together they give

2 · 2√10/(1 + 10) = 1.150.

Judged from these two values alone, the product would swing between 1 and 1.15, about ±7 percent around 1.075, with its maxima midway between the corners.

**Where it fails**

The size looks reasonable, but the maxima are in the wrong places. The neglected tails are comparable with the difference being sought or larger, and they are not the same at the two points. At a corner, the other fluctuators lie 1, 2, 3, … decades away on each side and add

2(0.1980 + 0.0200 + 0.0020 + 0.0002 + …) = 0.440.

Midway, the neglected ones lie 1.5, 2.5, 3.5, … decades away and add

2(0.0632 + 0.0063 + 0.0006 + 0.0001 + …) = 0.140.

The full values are therefore 1.440 at a corner and 1.290 midway. The tails reverse the order.

For a general ratio r between neighbouring corners, the nearest-corner argument compares 1 with 4√r/(r + 1). It puts the larger value at the corner only if r + 1 > 4√r, that is √r > 2 + √3, or r > 13.9. A ladder with r = 10 is too dense for it. What is needed is the whole sum.

**The spectrum of one fluctuator**

Let a trap be empty (0) or filled (1), with mean capture time τ_c and mean emission time τ_e. The probability P of finding it filled obeys

dP/dt = (1 − P)/τ_c − P/τ_e.

Its stationary value is p = τ_e/(τ_c + τ_e), and any deviation from p decays as exp(−t/τ), with

1/τ = 1/τ_c + 1/τ_e.

If the trap is filled at time 0, its later filling probability is p + (1 − p)exp(−t/τ). The covariance of the occupation is therefore

p[p + (1 − p)exp(−t/τ)] − p² = p(1 − p)exp(−t/τ).

If each change of state moves the signal by a step Δ, then σ² = Δ²p(1 − p). The one-sided spectrum is

S_k(f) = 4 ∫₀^∞ σ² exp(−t/τ) cos(2πft) dt = 4σ²τ/[1 + (2πfτ)²].

Setting τ = 1/(2πf_k) turns this into the Lorentzian used above. Because the fluctuators are independent, their covariances add, and so do their spectra.

**The sum as a periodic function**

Divide numerator and denominator of f S_k by f f_k:

f S_k = (2σ²/π)/(f/f_k + f_k/f) = (σ²/π) sech[ln(f/f_k)].

The last step uses eᵛ + e⁻ᵛ = 2 cosh v. On a logarithmic axis all terms have the same shape and differ only by a shift. Let L = ln r, and let u = ln(f/f_0), where f_0 is any one corner. Then

f S = (σ²/π) F(u), F(u) = Σ_k sech(u − kL),

with k running over all integers. A shift of u by L only renumbers the terms, so F has period L. It is smooth and even, and has a cosine series. Its Fourier coefficients are

c_m = (1/L) ∫₀^L Σ_k sech(u − kL) exp(−2πimu/L) du.

The sum converges absolutely, so it may be integrated term by term. In term k, substitute v = u − kL. The exponential is unchanged, since exp(−2πimk) = 1, and the intervals for all k join into the whole line:

c_m = (1/L) I(2πm/L), I(ω) = ∫_{−∞}^{∞} sech(v) exp(−iωv) dv.

To find I(ω), integrate exp(−iωz)/cosh z anticlockwise around the rectangle with corners −R, R, R + iπ and −R + iπ. On the vertical sides |cosh z| ≥ sinh R, so their contributions vanish as R → ∞. On the top side z = v + iπ, where cosh z = −cosh v and exp(−iωz) = exp(πω)exp(−iωv). That side is traversed from right to left, which supplies a second minus sign, so it contributes +exp(πω)I(ω).

The one pole inside is at z = iπ/2. There the derivative of cosh z is sinh(iπ/2) = i, and the residue is exp(πω/2)/i. Hence

[1 + exp(πω)] I(ω) = 2πi · exp(πω/2)/i = 2π exp(πω/2).

Dividing by 1 + exp(πω) = 2 exp(πω/2) cosh(πω/2) gives

I(ω) = π sech(πω/2).

With ω = 2πm/L, the coefficients are c_m = (π/L) sech(π²m/L). Those for m and −m are equal and combine into a cosine:

F(u) = (π/L)[1 + Σ_{m≥1} a_m cos(2πmu/L)], a_m = 2 sech(π²m/L).

Multiplication by σ²/π gives the result for the unlimited ladder:

f S(f) = (σ²/L)[1 + Σ_{m≥1} a_m cos(2πmu/L)].

The mean of f S over log frequency is σ²/L. Each interval L of ln f carries, on average, the variance of one fluctuator.

**Answer to (a)**

For one corner per decade L = ln 10 = 2.3026, so π²/L = 4.286 and cosh(4.286) = 36.4. The first two harmonics are

a_1 = 2/36.4 = 0.0550, a_2 = 0.00076.

To locate the extrema, put θ = 2πu/L. The derivative of the bracket with respect to θ is

−a_1 sin θ − Σ_{m≥2} m a_m sin(mθ).

Since |sin(mθ)| ≤ m|sin θ|, the second part is at most |sin θ| Σ_{m≥2} m²a_m = 0.0031|sin θ| in size. This is smaller than a_1|sin θ|, so the derivative has the sign of −sin θ. The product f S falls from each corner to the midpoint and rises from there to the next corner.

At a corner all cosines are +1, and the departure from the mean is +5.58 percent. At a midpoint they alternate in sign, and it is −5.43 percent. "About 5.5 percent" is thus the amplitude on either side of the mean; from trough to peak the change is 11 percent of the mean. The direct sums found earlier, taken to one more digit, agree: π/L = 1.3644, and 1.4405/1.3644 = 1.056, while 1.2903/1.3644 = 0.946.

The ripple is small because sech(ln x) is a smooth peak slightly wider than the spacing (its full width at half maximum is 2 arcosh 2 = 2.63 in ln x, or 1.14 decades), and its Fourier transform falls exponentially. When L is small, a_1 ≈ 4 exp(−π²/L). Two corners per decade reduce the amplitude to 0.076 percent. One corner per two decades raises half the corner-to-midpoint difference to 47 percent of the mean. For still wider spacing the Lorentzians separate: f S tends to σ²/π at each corner and to zero midway.

The local slope is less smooth than the product. Define γ = −d ln S/d ln f. Because ln S = ln(f S) − ln f,

γ = 1 − d ln(f S)/du ≈ 1 + (2πa_1/L) sin(2πu/L),

to first order in a_1. The amplitude is 2π × 0.0550/2.3026 = 0.150, and the full sum gives a range from 0.850 to 1.150. An exponent measured over a small part of a decade can thus differ from 1 by 0.15, although f S stays within 6 percent of its mean.

**Answer to (b)**

Let the ladder run from f_low to f_high, and let f lie between them. Compared with the unlimited sum, the terms beyond both ends are missing. Below the lower end these are

Σ_{j≥1} sech[ln(f/f_low) + jL].

Since sech v < 2e⁻ᵛ, this sum is less than

2(f_low/f)(1/10 + 1/100 + …) = (2/9) f_low/f.

The upper end gives the same expression with f/f_high. Division by the mean, π/L = 1.3644, bounds the deficit relative to the mean of the unlimited ladder:

deficit < 0.163 (f_low/f + f/f_high).

At the end corner itself the loss is not small: for seven corners from 1 Hz to 1 MHz, f S at 1 Hz is 0.894 of the mean instead of 1.056. One decade inside, the bound is 1.6 percent; two decades inside, it is 0.16 percent, apart from the far end's contribution. The first is nearly a third of the ripple amplitude: the maximum near 10 Hz reaches only +4.0 percent, while the one near 100 Hz reaches +5.4 percent. The values found in (a) therefore hold about two decades inside the ends. Between 10 Hz and 100 kHz the seven-corner sum stays between −5.95 and +5.55 percent of the mean. Far below the ladder S becomes flat, and far above it S falls as 1/f².

**A transistor in numbers**

Take a silicon transistor at 300 K with a gate of 250 nm by 200 nm and 5 nm of SiO₂. In a simple model, electrons reach a trap at depth z by tunnelling, and the relaxation time is

τ = τ_0 exp(z/λ), λ = ħ/[2√(2m*Φ)].

With the rough typical values Φ = 3.1 eV, m* = 0.4 electron masses and τ_0 = 10⁻¹⁰ s, λ = 0.0876 nm. One decade in corner frequency corresponds to λ ln 10 = 0.202 nm of depth. Corners at 1 MHz, 1 kHz and 1 Hz belong to depths of 0.65, 1.25 and 1.86 nm.

Treat the trapped charge as spread over the gate area. A charge q at depth z is compensated by charge on the gate a distance t − z away, where t is the oxide thickness. The threshold therefore shifts by

ΔV = (q/C)(1 − z/t).

The gate capacitance is C = 0.345 fF, so q/C = 0.464 mV. At the middle depth, ΔV = 0.464 × (1 − 1.25/5) = 0.348 mV. Assign this step to all seven traps and let each be half filled, so that p(1 − p) = 1/4:

σ² = (0.3478 mV)²/4 = 3.02 × 10⁴ μV².

The mean of f S is σ²/2.3026 = 1.31 × 10⁴ μV². The seven-trap sum gives 1.39 × 10⁴ μV² at the 1 kHz corner and 1.24 × 10⁴ μV² at 3.16 kHz, midway to the next. At 1 kHz, S = 13.9 μV²/Hz. The total rms noise is √7 σ = 0.46 mV.

**Answer to (c)**

The calculation assumed evenly spaced corners. Suppose instead that they fall at random and independently along ln f, with the same mean density 1/L. A small cell dv then holds a corner with probability dv/L. Adding the means and variances of all cells gives

mean of F = (1/L) ∫ sech v dv = π/L,

variance of F = (1/L) ∫ sech² v dv = 2/L.

The relative standard deviation from one device to another is

√(2/L)/(π/L) = √(2L)/π = 0.683.

This is 68 percent for equal variances, against an rms ripple of 3.9 percent for the even ladder. Within one device, f S typically varies by about 50 percent rms about its own mean between 10 Hz and 100 kHz.

Even slight disorder matters. Shift each ln f_k independently by a small random amount with zero mean and standard deviation s. To first order the change in F has variance s² Σ_k [sech′(u − kL)]². Averaged over one period, with T = tanh v and dT = sech² v dv, this becomes

(s²/L) ∫ sech² v tanh² v dv = (s²/L) ∫_{−1}^{1} T² dT = 2s²/(3L).

Relative to the mean π/L, the rms error is s√(2L/3)/π = 0.394 s. It equals the rms ripple at s = 0.099. In the tunnelling model ln f_k changes by −1/λ per unit depth, so this is a depth scatter of 0.099 × 0.0876 nm, or 9 pm, far below the spacing of atoms. The regular ripple should not be expected in a transistor whose traps sit at random.

**Beside the real device**

The dimensions and tunnelling parameters are roughly those of an older logic transistor. A trap density of 10¹⁸ cm⁻³ eV⁻¹, on the high side for a good thermal oxide, would supply the equivalent of 1.04 half-filled traps per decade on average, but not evenly spaced ones. The equivalence holds for the mean only: traps spread evenly in energy have unequal variances and give a device-to-device spread of about 55 percent instead of 68, and widely scattered step sizes raise it well above 68. Equal variance fails too. The current in a small channel is uneven, so the step also depends on where over the gate area a trap sits, which the spread-charge estimate leaves out. The factor (1 − z/t)² gives the 1 Hz trap 0.70 and the 1 MHz trap 1.35 times the variance of the middle one. Since dz/d ln f_k = −λ, f S then rises as a power 2λ/(t − z) ≈ 0.047 of frequency, so S falls roughly as f^(−0.95). Half filling at all depths also requires trap levels matched to the Fermi level. In an oxide field of 1 MV/cm, a tenth of a rough breakdown field and about the field at threshold for this oxide, a single level aligned at the middle depth is off by 61 meV at the end traps, whose variance drops to 0.32 of the half-filled value. Well above threshold the field is 3 to 5 MV/cm, and at 3 MV/cm this factor is already below 0.004. A field of 1 MV/cm also lowers the barrier, and the change in the tunnelling exponent raises the 1 Hz corner by about 0.14 decade and the 1 MHz corner by 0.02. These shifts assume that τ does not depend on the filling. If tunnelling fixes τ_c alone and τ_e follows from p = τ_e/(τ_c + τ_e), the 61 meV offsets themselves move the 1 Hz corner down by 0.26 decade and the 1 MHz corner up by 0.76.

Capture by oxide traps can also be thermally activated, and depth alone then does not set the corner. At 300 K a barrier difference of kT ln 10 = 59.5 meV moves a corner by a decade, and a scatter of 2.6 meV is enough to match the rms ripple. With a barrier of 0.5 eV, heating from 300 to 400 K raises a corner by 2.1 decades if the prefactor is fixed.

The even ladder is of practical use where the corners can be chosen, as in a noise generator that adds independent white sources of equal spectral density, each passed through a first-order low-pass filter. The variance after such a filter is proportional to its corner frequency, so the power gain must be made proportional to 1/f_k to keep the variances equal. If the gains are set from the actual corners, so that the variances stay equal, independent corner errors of about 10 percent rms add an error as large as the rms ripple itself. If the gains are set from the nominal corners, a small error δ in ln f_k also multiplies the variance by 1 + δ. The change in one term is then δ sech v (1 + tanh v) instead of δ sech v tanh v. The integral of its square contains ∫_{−1}^{1} (1 + T)² dT = 8/3 instead of 2/3, so the rms error is twice as large, and 5 percent is enough. The remaining values for the example are in the numerical output.

Computed values

```
mean of sech sum, pi/ln10: 1.3644
first harmonic a1: 5.501 %
second harmonic a2: 0.0757 %
sum of m^2 a_m, m>=2: 0.312 %
peak, trough: +5.58, -5.43 %
rms ripple: 3.89 %
local exponent range: 0.850 to 1.150
leading exponent swing: 0.150
half swing, two per decade: 0.076 %
half swing, one per two decades: 46.931 %
end deficit factor: 0.1629
f*S over mean at end corner: 0.894
10 Hz-100 kHz deviation: -5.95 to +5.55 %
random corners, rms formula: 68.3 %
random corners, rms sampled: 68.3 %
shift in ln f matching ripple rms: 0.0986
sampled rms error at that shift: 3.89 %
same shift as depth: 8.65 pm
same shift as barrier energy: 2.55 meV
temperature: 300 K; kT: 25.85 meV
gate: 250 x 200 nm; oxide: 5.0 nm
relative permittivity: 3.9
barrier: 3.1 eV; mass: 0.4 m_e
tau0: 1.0e-10 s
tunnelling length: 0.0876 nm
depth step per decade: 0.2018 nm
depth at 1 MHz, 1 kHz, 1 Hz: 0.646, 1.252, 1.857 nm
gate capacitance: 0.3453 fF
threshold step at interface: 0.4640 mV
threshold step at mid depth: 0.3478 mV
variance per trap: 3.0248e+04 uV^2
mean f*S: 1.3136e+04 uV^2
f*S at 1 kHz: 1.3865e+04 uV^2
f*S at 3.162 kHz: 1.2416e+04 uV^2
S at 1 kHz: 13.865 uV^2/Hz
total rms, seven traps: 0.4601 mV
trap density: 1.0e+18 /(cm3 eV)
equivalent traps per decade: 1.043
variance weight at 1 Hz, 1 MHz: 0.703, 1.349
tilt of f*S, sum and formula: 0.0465, 0.0468
oxide field: 1.0 MV/cm; rough breakdown: 10 MV/cm
level shift at 1 Hz, 1 MHz: +60.5, -60.5 meV
single-level variance factor: 0.320, 0.320
variance factor, spin degeneracy 2: 0.889
field rise of 1 Hz, 1 MHz corner: 0.139, 0.017 decades
gate/channel rate, deepest trap: 4.2e-07
transconductance: 100 uS
thermal/trap noise at 100 kHz: 8.1e-04
barrier change per decade: 59.5 meV
activated shift, 0.5 eV, 300 to 400 K: 2.10 decades
```
